# Spin mixing at L edges and the limits of spin-conserving single excitations: test program

```python
"""Result under test: 2p spin-orbit coupling sends the dipole-excited states of a
high-spin 3d^n ion (spin S) to final spins S-1, S, S+1 with definite shares, while
spin-conserving single excitations of the M_S = S determinant contain nothing of
S-1 and at most the fraction 1/(S+1) of an S+1 state.
Symbols: zeta = 2p spin-orbit constant; F2, F4, G1, G3 = Slater integrals;
n = number of 3d electrons; final configuration 2p^5 3d^(n+1); energies in eV.
A many-electron state is a bit string over 6 core and 10 valence spin orbitals."""
from functools import lru_cache
from itertools import combinations
import numpy as np
from scipy.sparse import csr_matrix, identity
from sympy.physics.wigner import wigner_3j

ORB = [(1, m, s) for m in (-1, 0, 1) for s in (1, -1)]
ORB += [(2, m, s) for m in range(-2, 3) for s in (1, -1)]
POS = {orb: i for i, orb in enumerate(ORB)}
zeta = 5.0
F_DD = {2: 10.0, 4: 6.0}
F_PD = {2: 6.0}
G_PD = {1: 4.0, 3: 2.0}


@lru_cache(None)
def angular(k, l1, m1, l2, m2):
    """Matrix element <l1 m1| C^k_(m1-m2) |l2 m2>."""
    if abs(m1 - m2) > k:
        return 0.0
    a = float(wigner_3j(l1, k, l2, 0, 0, 0))
    b = float(wigner_3j(l1, k, l2, -m1, m1 - m2, m2))
    return (-1) ** m1 * np.sqrt((2 * l1 + 1) * (2 * l2 + 1)) * a * b


def make_basis(n_core, n_val):
    dets = [sum(1 << i for i in c + v)
            for c in combinations(range(6), n_core)
            for v in combinations(range(6, 16), n_val)]
    return dets, {d: i for i, d in enumerate(dets)}


def below(det, i):
    return -1 if (det & ((1 << i) - 1)).bit_count() % 2 else 1


def one_body(elements, source, target):
    """Matrix of sum h_ij a+_i a_j from the source basis to the target basis."""
    rows, cols, vals = [], [], []
    for col, det in enumerate(source[0]):
        for (i, j), h in elements.items():
            if not det >> j & 1:
                continue
            rest = det ^ (1 << j)
            if rest >> i & 1:
                continue
            rows.append(target[1][rest | (1 << i)])
            cols.append(col)
            vals.append(h * below(det, j) * below(rest, i))
    return csr_matrix((vals, (rows, cols)), shape=(len(target[0]), len(source[0])))


LOWER = {(POS[l, m, -1], POS[l, m, 1]): 1.0 for l, m, s in ORB if s == 1}
SPIN_Z = {(i, i): s / 2 for i, (l, m, s) in enumerate(ORB)}
SPIN_ORBIT = {(POS[1, m, s], POS[1, m, s]): m * s / 2
              for m in (-1, 1) for s in (1, -1)}
for m in (-1, 0):
    up, down = POS[1, m, 1], POS[1, m + 1, -1]
    SPIN_ORBIT[down, up] = SPIN_ORBIT[up, down] = 0.5 * np.sqrt(2 - m * (m + 1))


def dipole_elements(q, triplet=False):
    return {(POS[2, m + q, s], POS[1, m, s]):
            angular(1, 2, m + q, 1, m) * (s if triplet else 1)
            for m in (-1, 0, 1) for s in (1, -1)}


def spin_squared(basis):
    low = one_body(LOWER, basis, basis)
    sz = one_body(SPIN_Z, basis, basis)
    return (low @ low.T + sz @ (sz + identity(sz.shape[0]))).tocsr()


def project(s2, spin, all_spins, vectors):
    out = np.array(vectors, dtype=float)
    for t in all_spins:
        if t != spin:
            out = (s2 @ out - t * (t + 1) * out) / (spin * (spin + 1) - t * (t + 1))
    return out


def coulomb_integral(a, b, c, d):
    (la, ma, sa), (lb, mb, sb), (lc, mc, sc), (ld, md, sd) = (ORB[x] for x in (a, b, c, d))
    if sa != sc or sb != sd or ma + mb != mc + md or la + lb != lc + ld or la + lb == 2:
        return 0.0
    radial = F_DD if la + lb == 4 else (F_PD if la == lc else G_PD)
    return sum(r * angular(k, la, ma, lc, mc) * angular(k, ld, md, lb, mb)
               for k, r in radial.items())


PAIRS = list(combinations(range(16), 2))
TWO_BODY = {}
for k, l in PAIRS:
    found = []
    for i, j in PAIRS:
        value = coulomb_integral(i, j, k, l) - coulomb_integral(i, j, l, k)
        if abs(value) > 1e-12:
            found.append((i, j, value))
    TWO_BODY[k, l] = found


def coulomb_matrix(basis):
    h = np.zeros((len(basis[0]),) * 2)
    for col, det in enumerate(basis[0]):
        occupied = [i for i in range(16) if det >> i & 1]
        for k, l in combinations(occupied, 2):
            d1 = det ^ (1 << k)
            d2 = d1 ^ (1 << l)
            sign = below(det, k) * below(d1, l)
            for i, j, value in TWO_BODY[k, l]:
                if d2 >> i & 1 or d2 >> j & 1:
                    continue
                d3 = d2 | (1 << j)
                h[basis[1][d3 | (1 << i)], col] += value * sign * below(d2, j) * below(d3, i)
    return h


def hund_det(n, mirror=1):
    order = [(2, mirror * m, s) for s in (1, -1) for m in (2, 1, 0, -1, -2)]
    return 63 + sum(1 << POS[o] for o in order[:n])


def multiplet(n, basis):
    """All M_S members of the high-spin ground term with largest M_L."""
    v = np.zeros(len(basis[0]))
    v[basis[1][hund_det(n)]] = 1.0
    low = one_body(LOWER, basis, basis)
    states = [v]
    for _ in range(min(n, 10 - n)):
        v = low @ v
        v = v / np.linalg.norm(v)
        states.append(v)
    return np.array(states).T


def predicted_shares(n):
    """Derived shares of final spins S-1, S, S+1."""
    n_open = min(n, 10 - n)
    S = n_open / 2
    if n_open == 0:
        return np.array([0.0, 0.0, 1.0])
    to_open, to_empty = n_open, 2 * max(5 - n, 0)
    open_part = np.array([(2 * S - 1) / (3 * S), (S + 1) / (3 * S), 0.0])
    empty_part = np.array([2 * S - 1, 2 * S + 1, 2 * S + 3]) / (3 * (2 * S + 1))
    return (to_open * open_part + to_empty * empty_part) / (to_open + to_empty)


def singles_indices(det, target):
    """Final determinants reached by spin-conserving core-to-valence singles."""
    return [target[1][det ^ (1 << j) | (1 << i)] for j in range(6) for i in range(6, 16)
            if ORB[i][2] == ORB[j][2] and not det >> i & 1]


print("Shares of H_so|bright> by final spin, explicit many-electron algebra")
singles_report = []
for n in range(10):
    ground, final = make_basis(6, n), make_basis(5, n + 1)
    S = min(n, 10 - n) / 2
    top = (min(n + 1, 9 - n) + 1) / 2
    spins = list(np.arange((n % 2) / 2, top + 0.1, 1.0))
    s2 = spin_squared(final)
    states = multiplet(n, ground)
    bright = np.hstack([one_body(dipole_elements(q), ground, final) @ states
                        for q in (-1, 0, 1)])
    assert np.allclose(s2 @ bright, S * (S + 1) * bright, atol=1e-10)
    kicked = one_body(SPIN_ORBIT, final, final) @ bright
    norm = np.sum(kicked ** 2)
    assert abs(norm / np.sum(bright ** 2) - 0.5) < 1e-10
    shares = np.array([np.sum(project(s2, t, spins, kicked) ** 2) / norm
                       if t in spins else 0.0 for t in (S - 1, S, S + 1)])
    assert np.allclose(shares, predicted_shares(n), atol=1e-9)
    assert abs(shares.sum() - 1) < 1e-9
    print(f"n={n} S={S:.1f}: S-1 {shares[0]:.4f}, S {shares[1]:.4f}, S+1 {shares[2]:.4f}")
    if n <= 4:
        idx = singles_indices(hund_det(n), final)
        unit = np.zeros((len(final[0]), len(idx)))
        unit[idx, range(len(idx))] = 1.0
        high = np.linalg.eigvalsh(unit.T @ project(s2, S + 1, spins, unit))[-1]
        s2_max = np.linalg.eigvalsh(unit.T @ (s2 @ unit))[-1]
        low_part = (np.linalg.norm(project(s2, S - 1, spins, unit))
                    if S - 1 in spins else 0.0)
        assert abs(high - 1 / (S + 1)) < 1e-9 and low_part < 1e-9
        assert abs(s2_max - S * (S + 1) - 2) < 1e-9
        singles_report.append((n, S, high, s2_max))
print("Spin-conserving singles: largest S+1 weight and largest <S^2>/hbar^2")
for n, S, high, s2_max in singles_report:
    print(f"n={n} S={S:.1f}: S+1 weight {high:.4f}, <S^2> {s2_max:.4f}"
          f" (pure S: {S * (S + 1):.4f})")

# Checks of the Coulomb operator on cases with known closed forms.
closed, one_pair = make_basis(6, 0), make_basis(5, 1)
h_pair = coulomb_matrix(one_pair)
energy = []
for triplet in (False, True):
    v = one_body(dipole_elements(0, triplet), closed, one_pair).toarray()[:, 0]
    energy.append(v @ h_pair @ v / (v @ v))
assert abs(energy[0] - energy[1] - 4 * G_PD[1] / 3) < 1e-9
ground, final = make_basis(6, 2), make_basis(5, 3)
h_ground = coulomb_matrix(ground)
parallel = [i for i, d in enumerate(ground[0])
            if all(ORB[k][2] == 1 for k in range(6, 16) if d >> k & 1)]
terms = np.linalg.eigvalsh(h_ground[np.ix_(parallel, parallel)])
racah_b = F_DD[2] / 49 - 5 * F_DD[4] / 441
assert abs(terms[-1] - terms[0] - 15 * racah_b) < 1e-9
hund_index = ground[1][hund_det(2)]
assert abs(np.linalg.eigvalsh(h_ground)[0] - h_ground[hund_index, hund_index]) < 1e-9

# Full final-state problem of the 3d^2 model ion.
h_coul = coulomb_matrix(final)
s2 = spin_squared(final)
assert np.allclose(h_coul, h_coul.T, atol=1e-10)
assert np.max(np.abs(s2 @ h_coul - (s2 @ h_coul).T)) < 1e-9
h_so = zeta * one_body(SPIN_ORBIT, final, final).toarray()
h_full = h_coul + h_so
states = multiplet(2, ground)
dipoles = [one_body(dipole_elements(q), ground, final) for q in (-1, 0, 1)]
bright = np.hstack([d @ states for d in dipoles])
bright /= np.linalg.norm(bright)
s2_values, s2_vectors = np.linalg.eigh(s2.toarray())
spin_basis = {s: s2_vectors[:, np.abs(s2_values - s * (s + 1)) < 1e-6] for s in (0, 1, 2)}
assert sum(b.shape[1] for b in spin_basis.values()) == len(final[0])


def spectrum(h, b):
    e, u = np.linalg.eigh(h)
    return e, np.sum((u.T @ b) ** 2, axis=1), u


def moments(e, w):
    mean = np.sum(w * e) / np.sum(w)
    return mean, np.sum(w * (e - mean) ** 2) / np.sum(w)


print("Model 3d2 ion, parameters in eV:")
print(f"F2dd {F_DD[2]:.1f}, F4dd {F_DD[4]:.1f}, F2pd {F_PD[2]:.1f}, "
      f"G1pd {G_PD[1]:.1f}, G3pd {G_PD[3]:.1f}, zeta {zeta:.1f}")
print("Final states in all:", len(final[0]), "; with spin 0, 1, 2:",
      [spin_basis[s].shape[1] for s in (0, 1, 2)])
print(f"Singlet-triplet P splitting of 2p5 3d1: {energy[0] - energy[1]:.4f} eV")

# Spin-orbit coupling alone: correct levels against those of the singles.
e, w, _ = spectrum(h_so, bright)
assert np.all(np.minimum(np.abs(e + zeta / 2), np.abs(e - zeta)) < 1e-8)
lower_share = w[e < 0].sum()
assert abs(lower_share - 2 / 3) < 1e-9
print(f"No Coulomb, full: levels {e[0]:.3f}, {e[-1]:.3f} eV; "
      f"strengths {lower_share:.4f}, {1 - lower_share:.4f}")


def singles_spectrum(h):
    """Average over the two mirror-image references M_L = 3 and M_L = -3."""
    es, ws = [], []
    for mirror in (1, -1):
        det = hund_det(2, mirror)
        idx = singles_indices(det, final)
        b = np.array([d.toarray()[:, ground[1][det]] for d in dipoles]).T
        assert abs(np.sum(b[idx] ** 2) - np.sum(b ** 2)) < 1e-10
        e1, w1, _ = spectrum(h[np.ix_(idx, idx)], b[idx])
        es.append(e1)
        ws.append(w1)
    e1, w1 = np.concatenate(es), np.concatenate(ws)
    return e1, w1 / w1.sum()


e, w = singles_spectrum(h_so)
levels = np.array([-zeta / 2, 0, zeta / 2])
nearest = np.argmin(np.abs(e[:, None] - levels), axis=1)
assert np.max(np.abs(e - levels[nearest])) < 1e-9
found_levels = [e[nearest == i].mean() + 0.0 for i in range(3)]
print("No Coulomb, singles: levels", ", ".join(f"{x:.3f}" for x in found_levels),
      "eV; strengths", ", ".join(f"{w[nearest == i].sum():.4f}" for i in range(3)))

# Complete Hamiltonian with different sets of final spins.
e_full, w_full, u_full = spectrum(h_full, bright)
centroid, variance = moments(e_full, w_full)
cut = centroid + zeta / 4
share = predicted_shares(2)
print("Coulomb + spin-orbit; upper = strength above centroid + zeta/4")
print(f"zeta/4 = {zeta / 4:.3f} eV")
results = {}
for kept in ((0, 1, 2), (1,), (0, 1), (1, 2)):
    q = np.hstack([spin_basis[s] for s in kept])
    e, w, _ = spectrum(q.T @ h_full @ q, q.T @ bright)
    mean, var = moments(e, w)
    results[kept] = var
    lost = zeta ** 2 / 2 * (1 - sum(share[s] for s in kept))
    assert abs(mean - centroid) < 1e-8 and abs(variance - var - lost) < 1e-7
    print(f"spins {kept}: variance {var:.4f} eV^2, width {np.sqrt(var):.4f} eV, "
          f"upper {w[e > cut].sum():.4f}")
print(f"Variance lost with spin 1 only: {variance - results[(1,)]:.4f} eV^2")
e, w = singles_spectrum(h_full)
mean, var = moments(e, w)
assert abs(mean - centroid) < 1e-8 and var < variance
print(f"singles: variance {var:.4f} eV^2, width {np.sqrt(var):.4f} eV, "
      f"upper {w[e > cut].sum():.4f}")

# Spin make-up of the final states that carry the intensity.
spin_weight = np.array([np.sum((spin_basis[s].T @ u_full) ** 2, axis=0) for s in (0, 1, 2)])
mix = spin_weight @ w_full
assert abs(mix.sum() - 1) < 1e-9 and mix[0] > 0.01 and mix[2] > 0.01
print("Strength-weighted spin 0, 1, 2 content:", ", ".join(f"{x:.4f}" for x in mix))
label = np.concatenate([[0], np.cumsum(np.diff(e_full) > 1e-6)])
count = np.bincount(label)
level_e = np.bincount(label, e_full) / count
level_w = np.bincount(label, w_full)
level_s = np.array([np.bincount(label, x) / count for x in spin_weight])
for name, region in (("lower", level_e <= cut), ("upper", level_e > cut)):
    i = np.argmax(np.where(region, level_w, -1))
    print(f"Strongest {name} level: {level_e[i] - centroid:.3f} eV from centroid, "
          f"strength {level_w[i]:.4f},")
    print("   spin 0, 1, 2 content", ", ".join(f"{x:.4f}" for x in level_s[:, i]))


# Which reference functions complete the spin-pure first-order states?
def missing(space, vectors):
    u, s, _ = np.linalg.svd(space, full_matrices=False)
    u = u[:, s > 1e-9 * s[0]]
    return 1 - np.sum((u.T @ vectors) ** 2) / np.sum(vectors ** 2)


excitations = [one_body({(i, j): 1.0}, ground, final) for j in range(6) for i in range(6, 16)]
space_all = np.hstack([x @ states for x in excitations])
space_top = np.hstack([x @ states[:, :1] for x in excitations])
kick_top = h_so @ np.hstack([d @ states[:, :1] for d in dipoles])
assert abs(missing(space_top, kick_top)) < 1e-9
print("Part of first-order states missing from singles with spin flips:")
for s in (0, 1, 2):
    pure = project(s2, s, [0, 1, 2], kick_top)
    gap_all, gap_top = missing(space_all, pure), missing(space_top, pure)
    assert abs(gap_all) < 1e-9
    if s == 0:
        assert gap_top > 0.01
    print(f"spin {s}: from M_S=S only {abs(gap_top):.4f}, from all M_S {abs(gap_all):.4f}")
print("success")
```

It prints:

```
Shares of H_so|bright> by final spin, explicit many-electron algebra
n=0 S=0.0: S-1 0.0000, S 0.0000, S+1 1.0000
n=1 S=0.5: S-1 0.0000, S 0.4074, S+1 0.5926
n=2 S=1.0: S-1 0.1667, S 0.4167, S+1 0.4167
n=3 S=1.5: S-1 0.2857, S 0.4286, S+1 0.2857
n=4 S=2.0: S-1 0.4000, S 0.4444, S+1 0.1556
n=5 S=2.5: S-1 0.5333, S 0.4667, S+1 0.0000
n=6 S=2.0: S-1 0.5000, S 0.5000, S+1 0.0000
n=7 S=1.5: S-1 0.4444, S 0.5556, S+1 0.0000
n=8 S=1.0: S-1 0.3333, S 0.6667, S+1 0.0000
n=9 S=0.5: S-1 0.0000, S 1.0000, S+1 0.0000
Spin-conserving singles: largest S+1 weight and largest <S^2>/hbar^2
n=0 S=0.0: S+1 weight 1.0000, <S^2> 2.0000 (pure S: 0.0000)
n=1 S=0.5: S+1 weight 0.6667, <S^2> 2.7500 (pure S: 0.7500)
n=2 S=1.0: S+1 weight 0.5000, <S^2> 4.0000 (pure S: 2.0000)
n=3 S=1.5: S+1 weight 0.4000, <S^2> 5.7500 (pure S: 3.7500)
n=4 S=2.0: S+1 weight 0.3333, <S^2> 8.0000 (pure S: 6.0000)
Model 3d2 ion, parameters in eV:
F2dd 10.0, F4dd 6.0, F2pd 6.0, G1pd 4.0, G3pd 2.0, zeta 5.0
Final states in all: 720 ; with spin 0, 1, 2: [120, 450, 150]
Singlet-triplet P splitting of 2p5 3d1: 5.3333 eV
No Coulomb, full: levels -2.500, 5.000 eV; strengths 0.6667, 0.3333
No Coulomb, singles: levels -2.500, 0.000, 2.500 eV; strengths 0.3229, 0.3542, 0.3229
Coulomb + spin-orbit; upper = strength above centroid + zeta/4
zeta/4 = 1.250 eV
spins (0, 1, 2): variance 13.9827 eV^2, width 3.7393 eV, upper 0.4502
spins (1,): variance 6.6911 eV^2, width 2.5867 eV, upper 0.3065
spins (0, 1): variance 8.7744 eV^2, width 2.9622 eV, upper 0.2800
spins (1, 2): variance 11.8994 eV^2, width 3.4496 eV, upper 0.4286
Variance lost with spin 1 only: 7.2917 eV^2
singles: variance 4.8007 eV^2, width 2.1911 eV, upper 0.3252
Strength-weighted spin 0, 1, 2 content: 0.1488, 0.6912, 0.1600
Strongest lower level: -4.058 eV from centroid, strength 0.0527,
   spin 0, 1, 2 content 0.0347, 0.7812, 0.1841
Strongest upper level: 3.847 eV from centroid, strength 0.0667,
   spin 0, 1, 2 content 0.0891, 0.6674, 0.2435
Part of first-order states missing from singles with spin flips:
spin 0: from M_S=S only 0.5513, from all M_S 0.0000
spin 1: from M_S=S only 0.3875, from all M_S 0.0000
spin 2: from M_S=S only 0.1620, from all M_S 0.0000
success
```
